# Electronic free energy of vacancy formation from the Sommerfeld expansion: test program

```python
"""
Result under test: to leading order in temperature, the thermal part of the
electronic free energy of vacancy formation is
    dF = -(pi^2/6) * dD * (kB*T)^2,
where dD is the excess Fermi-level density of states (both spins, states/eV)
of the vacancy cell over bulk containing the SAME number of atoms.
Energies are in eV and temperatures in K. Each cell keeps its electron number.
The direct side solves for the chemical potential and integrates energy and
entropy over a model density of states; the other side is the expansion.
The model has rough tungsten-like parameters and is not a computed material.
"""
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, entr

KB = Boltzmann / elementary_charge
TEMP = 1500.0
LOW_TEMP = 300.0
EXCESS = 2.0
ATOMS = 54
BAND_EDGE = 6.0
GL_X, GL_W = np.polynomial.legendre.leggauss(8)


def panel_rule(a, b, panels):
    edges = np.linspace(a, b, panels + 1)
    half = np.diff(edges) / 2
    middle = (edges[1:] + edges[:-1]) / 2
    points = (middle[:, None] + half[:, None] * GL_X).ravel()
    weights = (half[:, None] * GL_W).ravel()
    return points, weights


def bulk_dos(energy):
    """States/eV per atom: a broad minimum close to the Fermi level at 0."""
    return 1.2 - 0.8 * np.exp(-(energy - 0.3)**2 / (2 * 1.5**2))


def vacancy_dos(width, height=EXCESS):
    """Vacancy cell; the added feature conserves states and electrons."""
    def dos(energy):
        x = energy / width
        feature = height * (1 - x**2) * np.exp(-x**2 / 2)
        return (ATOMS - 1) * bulk_dos(energy) + feature
    return dos


def thermal(dos, temperature, fermi=0.0, panels=120):
    """Free energy and energy above 0 K, entropy, chemical-potential shift."""
    t = KB * temperature
    e_lo, w_lo = panel_rule(-BAND_EDGE, fermi, panels)
    e_hi, w_hi = panel_rule(fermi, BAND_EDGE, panels)
    d_lo, d_hi = w_lo * dos(e_lo), w_hi * dos(e_hi)

    def extra_electrons(mu):
        return (np.sum(d_hi * expit((mu - e_hi) / t))
                - np.sum(d_lo * expit((e_lo - mu) / t)))

    mu = brentq(extra_electrons, fermi - 0.5, fermi + 0.5, xtol=1e-14)
    electrons = expit((mu - e_hi) / t)
    holes = expit((e_lo - mu) / t)
    energy = (np.sum(d_hi * (e_hi - fermi) * electrons)
              - np.sum(d_lo * (e_lo - fermi) * holes))
    entropy = KB * (
        np.sum(d_hi * (entr(electrons) + entr(expit((e_hi - mu) / t))))
        + np.sum(d_lo * (entr(holes) + entr(expit((mu - e_lo) / t)))))
    return np.array([energy - temperature * entropy, energy, entropy,
                     mu - fermi])


def formation(dos, temperature, fermi=0.0, panels=120):
    """Thermal parts of formation F, U and S at equal atom number."""
    defect = thermal(dos, temperature, fermi, panels)[:3]
    bulk = thermal(bulk_dos, temperature, 0.0, panels)[:3]
    return defect - (ATOMS - 1) * bulk


def second_order(dos_change, temperature):
    return -np.pi**2 / 6 * dos_change * (KB * temperature)**2


def fourth_order(dos, temperature, fermi=0.0):
    h = 1e-3
    low, mid, high = dos(fermi - h), dos(fermi), dos(fermi + h)
    slope = (high - low) / (2 * h)
    curvature = (high - 2 * mid + low) / h**2
    return (np.pi**4 * (KB * temperature)**4
            * (slope**2 / (72 * mid) - 7 * curvature / 360))


# Moments of the thermal broadening function, from their integrals
for power, expected in ((2, np.pi**2 / 3), (4, 7 * np.pi**4 / 15)):
    moment = quad(lambda x: x**power * expit(x) * expit(-x), -60, 60,
                  epsabs=1e-11, limit=200)[0]
    assert abs(moment / expected - 1) < 1e-8

# Energy-independent density of states: the leading term is complete
dF = second_order(EXCESS, TEMP)
flat = thermal(lambda e: EXCESS + 0 * e, TEMP)
assert abs(flat[0] - dF) < 1e-9
dS = np.pi**2 / 3 * EXCESS * KB**2 * TEMP
dU = np.pi**2 / 6 * EXCESS * (KB * TEMP)**2
assert abs(flat[2] / dS - 1) < 1e-7
assert abs(flat[1] / dU - 1) < 1e-7

# Structured vacancy cell: leading term and its first correction
vac = vacancy_dos(1.0)
g0 = bulk_dos(0.0)
full = formation(vac, TEMP)
cold = formation(vac, LOW_TEMP)
correction = (fourth_order(vac, TEMP)
              - (ATOMS - 1) * fourth_order(bulk_dos, TEMP))
cold_correction = (fourth_order(vac, LOW_TEMP)
                   - (ATOMS - 1) * fourth_order(bulk_dos, LOW_TEMP))
cold_second = second_order(EXCESS, LOW_TEMP)
assert abs(cold[0] / cold_second - 1) < 0.01
assert abs((cold[0] - cold_second) / cold_correction - 1) < 0.02
# The next, sixth-order term is about a tenth of the fourth-order term here
assert abs(full[0] - dF - correction) < 0.2 * abs(correction)
mesh_shift = formation(vac, TEMP, panels=240)[0] - full[0]
assert abs(mesh_shift) < 1e-9

# Chemical-potential shift in bulk at fixed electron number
slope_bulk = (bulk_dos(1e-3) - bulk_dos(-1e-3)) / 2e-3
mu_formula = -np.pi**2 / 6 * (KB * LOW_TEMP)**2 * slope_bulk / g0
mu_cold = thermal(bulk_dos, LOW_TEMP)[3]
assert abs(mu_cold / mu_formula - 1) < 0.02
mu_hot = thermal(bulk_dos, TEMP)[3]

# Entropy and local Arrhenius enthalpy from temperature differences
up, down = formation(vac, TEMP + 1)[0], formation(vac, TEMP - 1)[0]
assert abs(-(up - down) / 2 / full[2] - 1) < 1e-5
arrhenius = ((up / (TEMP + 1) - down / (TEMP - 1))
             / (1 / (TEMP + 1) - 1 / (TEMP - 1)))
assert abs(arrhenius / full[1] - 1) < 1e-5

# Raw cell difference of 2 states/eV: the bulk atom must be added back
raw_vac = vacancy_dos(1.0, EXCESS + g0)
raw_difference = raw_vac(0.0) - ATOMS * g0
assert abs(raw_difference - EXCESS) < 1e-10
raw_cold = formation(raw_vac, LOW_TEMP)[0]
assert abs(raw_cold / second_order(raw_difference + g0, LOW_TEMP) - 1) < 0.01
assert abs(raw_cold / second_order(raw_difference, LOW_TEMP) - 1) > 0.1
dF_raw = second_order(EXCESS + g0, TEMP)


# A feature that moves the Fermi level: each cell needs its own level
def shifted_dos(energy):
    return (ATOMS - 1) * bulk_dos(energy) + EXCESS * np.exp(-energy**2 / 2)


def count(dos, top):
    points, weights = panel_rule(-BAND_EDGE, top, 120)
    return np.sum(weights * dos(points))


electrons_per_atom = count(bulk_dos, 0.0)
target = (ATOMS - 1) * electrons_per_atom
own_fermi = brentq(lambda e: count(shifted_dos, e) - target, -1, 1,
                   xtol=1e-13)
own_excess = shifted_dos(own_fermi) - (ATOMS - 1) * g0
common_excess = shifted_dos(0.0) - (ATOMS - 1) * g0
shifted_cold = formation(shifted_dos, LOW_TEMP, own_fermi)[0]
assert abs(shifted_cold / second_order(own_excess, LOW_TEMP) - 1) < 0.01
assert abs(shifted_cold / second_order(common_excess, LOW_TEMP) - 1) > 0.1

# Narrower vacancy features weaken the thermal free-energy change
half_width = formation(vacancy_dos(0.5), TEMP)[0]
quarter_width = formation(vacancy_dos(0.25), TEMP)[0]
assert full[0] < half_width < quarter_width < 0

# Representative vibrational term: eight neighbour modes softened by 10%
MODES, PHONON, SOFTENING = 8, 0.025, 0.10


def oscillator(quantum):
    return KB * TEMP * np.log(2 * np.sinh(quantum / (2 * KB * TEMP)))


vibration = MODES * (oscillator(PHONON * (1 - SOFTENING))
                     - oscillator(PHONON))
classical = MODES * KB * TEMP * np.log(1 - SOFTENING)
assert abs(vibration / classical - 1) < 0.01

print("INPUTS AND MAIN RESULT")
print(f"temperature: {TEMP:.0f} K")
print(f"excess density of states: {EXCESS:.1f} states/eV")
print(f"thermal energy kB*T: {KB*TEMP:.5f} eV")
print(f"(kB*T)^2: {(KB*TEMP)**2:.6f} eV^2")
print(f"pi^2/6: {np.pi**2/6:.5f}")
print(f"free-energy change: {dF:.5f} eV = {dF*1000:.1f} meV")
print(f"entropy change: {dS:.3e} eV/K = {dS/KB:.3f} kB")
print(f"energy change: {dU:+.5f} eV")
print(f"-T*entropy change: {-TEMP*dS:.5f} eV")
print(f"vacancy concentration factor: {np.exp(-dF/(KB*TEMP)):.3f}")
print(f"sensitivity: {second_order(1, TEMP):.5f} eV per state/eV")
print("MODEL CELL")
print(f"atoms in bulk cell: {ATOMS}")
print(f"electrons per atom in model band: {electrons_per_atom:.2f}")
print(f"bulk density at Fermi level: {g0:.4f} states/eV/atom")
print(f"bulk cell density: {ATOMS*g0:.3f} states/eV")
print(f"vacancy cell density: {vac(0.0):.3f} states/eV")
print(f"raw cell difference: {vac(0.0)-ATOMS*g0:.3f} states/eV")
print(f"bulk chemical-potential shift at 1500 K: {mu_hot:.5f} eV")
print(f"fourth-order correction, width 1 eV: {correction:+.5f} eV")
print(f"second plus fourth order: {dF+correction:.5f} eV")
print(f"full integration, width 1 eV: {full[0]:.5f} eV")
print(f"full energy change, width 1 eV: {full[1]:+.5f} eV")
print(f"Arrhenius enthalpy from slope: {arrhenius:+.5f} eV")
print(f"shift on doubling energy mesh: {mesh_shift:.1e} eV")
print(f"300 K full integration: {cold[0]*1000:.4f} meV")
print(f"300 K leading term: {cold_second*1000:.4f} meV")
print("IF 2 STATES/eV IS THE RAW CELL DIFFERENCE")
print(f"corrected excess: {EXCESS+g0:.4f} states/eV")
print(f"leading-order free-energy change: {dF_raw:.5f} eV")
print("FERMI-LEVEL TEST WITH A NON-NEUTRAL FEATURE")
print(f"Fermi-level shift: {own_fermi:.4f} eV")
print(f"excess at own Fermi levels: {own_excess:.3f} states/eV")
print(f"excess at common level: {common_excess:.3f} states/eV")
print(f"300 K full integration: {shifted_cold*1000:.4f} meV")
print(f"300 K own-level formula: "
      f"{second_order(own_excess, LOW_TEMP)*1000:.4f} meV")
print(f"300 K common-level formula: "
      f"{second_order(common_excess, LOW_TEMP)*1000:.4f} meV")
print("NEGLECTED EFFECTS AT 1500 K")
print(f"full integration, width 0.5 eV: {half_width:.5f} eV")
print(f"full integration, width 0.25 eV: {quarter_width:.5f} eV")
print(f"softened modes: {MODES}, each {PHONON*1000:.0f} meV, "
      f"by {SOFTENING*100:.0f} %")
print(f"vibrational free-energy change with zero point: {vibration:.5f} eV")
print(f"vibrational (with zero point)/electronic ratio: {vibration/dF:.2f}")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS AND MAIN RESULT
temperature: 1500 K
excess density of states: 2.0 states/eV
thermal energy kB*T: 0.12926 eV
(kB*T)^2: 0.016708 eV^2
pi^2/6: 1.64493
free-energy change: -0.05497 eV = -55.0 meV
entropy change: 7.329e-05 eV/K = 0.850 kB
energy change: +0.05497 eV
-T*entropy change: -0.10994 eV
vacancy concentration factor: 1.530
sensitivity: -0.02748 eV per state/eV
MODEL CELL
atoms in bulk cell: 54
electrons per atom in model band: 5.93
bulk density at Fermi level: 0.4158 states/eV/atom
bulk cell density: 22.455 states/eV
vacancy cell density: 24.040 states/eV
raw cell difference: 1.584 states/eV
bulk chemical-potential shift at 1500 K: 0.00660 eV
fourth-order correction, width 1 eV: +0.00313 eV
second plus fourth order: -0.05184 eV
full integration, width 1 eV: -0.05208 eV
full energy change, width 1 eV: +0.04674 eV
Arrhenius enthalpy from slope: +0.04674 eV
shift on doubling energy mesh: 1.1e-16 eV
300 K full integration: -2.1937 meV
300 K leading term: -2.1987 meV
IF 2 STATES/eV IS THE RAW CELL DIFFERENCE
corrected excess: 2.4158 states/eV
leading-order free-energy change: -0.06640 eV
FERMI-LEVEL TEST WITH A NON-NEUTRAL FEATURE
Fermi-level shift: -0.1029 eV
excess at own Fermi levels: 2.652 states/eV
excess at common level: 2.000 states/eV
300 K full integration: -2.9131 meV
300 K own-level formula: -2.9158 meV
300 K common-level formula: -2.1987 meV
NEGLECTED EFFECTS AT 1500 K
full integration, width 0.5 eV: -0.04538 eV
full integration, width 0.25 eV: -0.03141 eV
softened modes: 8, each 25 meV, by 10 %
vibrational free-energy change with zero point: -0.10926 eV
vibrational (with zero point)/electronic ratio: 1.99
ALL CHECKS PASSED
```
